# Bond species after one Wooten-Winer-Weaire transposition in zinc blende GaAs

## Problem

In perfect zinc blende GaAs each Ga atom is bonded to four As atoms and each As atom to four Ga atoms. Choose a bonded chain A-B-C-D: a bond B-C, a neighbour A of B other than C, and a neighbour D of C other than B. One Wooten-Winer-Weaire (WWW) transposition

- cuts the bonds A-B and C-D,
- keeps the bond B-C,
- forms the bonds A-C and B-D.

No atom changes its species. How many Ga-Ga, As-As and Ga-As bonds does the new network contain, and does the answer depend on the chain chosen?

The crystal is represented by a large periodic cell of $N$ atoms, half of them Ga. "Large" means that two atoms are joined by at most one bond and that short closed paths do not wrap around the cell.

## A tempting solution

The move changes neither the composition nor the coordination, since each of the four atoms loses one bond and gains one. Cutting two Ga-As bonds releases four bond ends, two on Ga and two on As. Two Ga ends and two As ends are just what two Ga-As bonds require. The new network therefore has $2N$ Ga-As bonds, like the old one, and no bonds between like atoms.

## Where it fails

The inventory of bond ends is right, but it does not determine how the ends are joined. Let $N_{\rm GaGa}$, $N_{\rm AsAs}$ and $N_{\rm GaAs}$ be the numbers of bonds. Each Ga atom has four bond ends; a Ga-As bond uses one Ga end and a Ga-Ga bond uses two. The same holds for As, so

$$4N_{\rm Ga}=N_{\rm GaAs}+2N_{\rm GaGa},\qquad 4N_{\rm As}=N_{\rm GaAs}+2N_{\rm AsAs}.$$

Subtracting the second equation from the first, with $N_{\rm Ga}=N_{\rm As}$, gives

$$N_{\rm GaGa}=N_{\rm AsAs}. \tag{1}$$

Conservation of composition and coordination makes the two numbers equal. It does not make them zero.

The joining must be examined directly. Four loose ends, one on each of A, B, C and D, can be paired in three ways:

1. A-B and C-D restores the crystal.
2. A-D and B-C would make Ga-As pairs, but B-C is already a bond. It would be doubled, and B and C would each have three distinct neighbours instead of four.
3. A-C and B-D is the WWW move.

The tempting solution silently used one of the first two pairings. The third is the one that gives a new network with four distinct neighbours per atom.

## Correct solution

Give each atom a sign, $s=+1$ for Ga and $s=-1$ for As. Every bond of the perfect crystal joins opposite signs, so $s_is_j=-1$ for bonded atoms $i$ and $j$. Following the chain,

$$s_B=-s_A,\qquad s_C=-s_B=s_A,\qquad s_D=-s_C=-s_A. \tag{2}$$

**The move is possible for every chain.** A and D have opposite signs, so they are different atoms; the other pairs are distinct by the choice of the chain. A and C have the same sign, as do B and D. Since crystal bonds join opposite signs, neither A-C nor B-D was already a bond. Both can be added without doubling a link.

**The new bonds.** From equation (2),

$$s_As_C=s_A^2=+1,\qquad s_Bs_D=(-s_A)^2=+1 .$$

Each new bond joins like atoms. The two bonds are of opposite kinds, because $s_B=-s_A$. If A is Ga, then A-C is Ga-Ga and B-D is As-As; if A is As, the roles are exchanged.

**The totals.** The crystal has $4N/2=2N$ bonds, since each bond has two ends. Two Ga-As bonds are removed and no other old bond is touched. Hence

$$N_{\rm GaGa}=1,\qquad N_{\rm AsAs}=1,\qquad N_{\rm GaAs}=2N-2, \tag{3}$$

whichever chain was chosen. This agrees with equation (1).

A 64-atom cell has 128 bonds. Each can be the central bond B-C, with three choices for A and three for D, which gives $128\times3\times3=1152$ moves. All of them were carried out and the bonds counted by species. Every move gave one Ga-Ga, one As-As and 126 Ga-As bonds.

The proof used the alternation of species and the absence of double links, not the cubic geometry. It therefore also holds for other fourfold networks with these two properties. It does not cover a crystal that already contains like-atom bonds.

## Can relabelling remove the wrong bonds?

One might hope to keep the new network but redistribute Ga and As over its sites so that all bonds become Ga-As. Rings decide this. On a walk around a closed ring the sign $s$ changes at each Ga-As bond and must return to its starting value, so

$$\text{the number of Ga-As bonds in any ring is even.} \tag{4}$$

A five-membered ring must then contain an odd number of like-atom bonds, hence at least one, for any labelling.

Such rings do appear. The crystal has $2N$ six-membered rings (432 were counted for 216 atoms) and none shorter. Each ring contains six pairs of adjacent bonds, and there are six such pairs at each atom. These pairs are equivalent by symmetry at each species, and each ring visits both species equally. Every pair therefore lies in $2N\times6/(6N)=2$ six-rings.

These rings have the chair shape, in which every chain of three bonds is gauche (torsion angle 60° in magnitude). A trans chain (180°) lies in none of them. For a given pair A-B-C there are two gauche choices of D, mirror images of each other, so each gauche chain lies in one six-ring.

Consider a six-ring that contains A-B-C but not D. Replacing the two steps A-B-C by the new bond A-C shortens it to a five-ring. The same happens to rings that contain B-C-D but not A.

- For a trans chain there are $2+2=4$ such rings.
- For a gauche chain, one ring of each pair contains the whole chain. It becomes a ring through A-C-B-D and keeps six members. This leaves $1+1=2$ five-rings.

There are no further five-rings. By rule (4), a five-ring cannot contain both new bonds, since it would then have three Ga-As bonds. If it contains A-C alone, the rest is an old path of four bonds from A to C. That path cannot pass through B without using the cut bond A-B or implying a four-ring in the crystal, so it closes with A-B-C to one of the six-rings already counted. The same argument applies to B-D. Direct counting in the 216-atom cell gave four and two five-rings.

Thus every relabelling leaves at least one like-atom bond. At fixed composition equation (1) then demands at least one of each kind, and the two wrong bonds made by the move are the minimum for this network.

A single exchange of one Ga with one As atom makes matters worse: the smallest number of wrong bonds found over all such exchanges was four. The reason is countable. If the exchanged atoms are bonded, their mutual bond stays Ga-As and their six other bonds change type. At most two of these six were wrong, so at least four become wrong. Exchanging B and C reaches this value. If the atoms are not bonded, eight bonds change type and at least six wrong bonds result.

## A second move

The word "perfect" in the problem matters. Apply a second move to a chain P-Q-R-S in the network left by a trans move, and classify the chain by its like-atom bonds.

- **None.** Equation (2) applies to the chain, and one wrong bond of each kind is added.
- **One, in the middle.** Then $s_R=s_Q$ and $s_P=s_S=-s_Q$. The new bonds P-R and Q-S are both Ga-As, as were the two cut bonds. The totals do not change.
- **One, at an end, say P-Q.** Then $s_P=s_Q=s_S=-s_R$. The new bond P-R is Ga-As, while Q-S is a like-atom bond of the same kind as the lost P-Q. The totals do not change.
- **Both ends.** This is the chain A-C-B-D. Its move cuts A-C and B-D and restores A-B and C-D, which is the perfect crystal.

The two wrong bonds share no atom, so no other case arises. A wrong bond is the middle of $3\times3=9$ chains, which gives 18 for the two. It is an end bond of $2\times3\times3=18$ chains, which gives 36; but A-C-B-D has been counted twice there and belongs to the last case, so 34 remain. The expected number of moves that leave the totals unchanged is $18+34=52$. Enumeration in the 64-atom cell gave 52 such moves, one return to the crystal, and 1099 moves ending with two bonds of each kind. The number of wrong bonds is therefore not simply proportional to the number of moves.

## Do the new links become bonds in space?

So far a bond has been an entry in a list. With a rough GaAs lattice constant $a=0.565$ nm, the bond length is $d=\sqrt3\,a/4=0.2447$ nm. A and C are second neighbours, as are B and D, at $a/\sqrt2=0.3995$ nm. The new links thus start 63% too long, and the atoms must move.

The Keating model gives a strain energy for this relaxation:

$$E=\sum_{\rm bonds}\frac{3\alpha}{8d^2}(r^2-d^2)^2+\sum_{\rm angles}\frac{3\beta}{8d^2}\left(\mathbf r\cdot\mathbf r'+\frac{d^2}{3}\right)^2 .$$

Here $\mathbf r$ and $\mathbf r'$ are bond vectors from a common atom. The rough values $\alpha=41$ N/m and $\beta=9$ N/m are used for all bonds, whatever the species.

One check on them is the bulk modulus $B$. Under a small uniform strain $\varepsilon$, $r^2-d^2\simeq2\varepsilon d^2$, so each bond stores $\tfrac32\alpha\varepsilon^2d^2$. The bracket in the angular term becomes $-\tfrac23\varepsilon d^2$, so each angle stores $\tfrac16\beta\varepsilon^2d^2$. With two bonds and six angles per atom, the energy per atom is $(3\alpha+\beta)\varepsilon^2d^2$. The volume per atom is $a^3/8=8d^3/(3\sqrt3)$, and the energy density is $\tfrac12B(3\varepsilon)^2$. Therefore

$$B=\frac29\,(3\alpha+\beta)d^2\,\frac{3\sqrt3}{8d^3}=\frac{\sqrt3\,(3\alpha+\beta)}{12d}=\frac{\sqrt3\times132\ {\rm N/m}}{12\times0.2447\ {\rm nm}}=77.9\ {\rm GPa}.$$

Straining the model cell numerically gives the same value. Real GaAs has roughly 75 GPa. The agreement tests mainly $\alpha$: $\beta$ supplies only 9 of the 132 N/m. The resistance to bending is better tested by the difference of elastic constants $C_{11}-C_{12}$, which is $4\beta/a=63.7$ GPa in this model and roughly 65 GPa in real GaAs. The agreement is poorer for the other shear constant, $C_{44}$: 52 GPa in the model against roughly 59 GPa in real GaAs.

Before relaxation $r^2=\tfrac83d^2$ for each new bond, so its stretching energy is $\tfrac38\alpha d^2(\tfrac53)^2=\tfrac{25}{24}\alpha d^2$. Since $\alpha d^2=15.3$ eV, the two bonds store about 32 eV. The total is 42.6 eV for the trans move and 44.8 eV for the gauche move; the remainder is angular.

Relaxation in a 216-atom cell of fixed size, from six slightly displaced starts, lowered these totals to 3.355 eV and 9.298 eV. These are the lowest minima found, not proven global minima. The gauche value needs a further warning. In that minimum two atoms with no bond between them are only 0.240 nm apart, closer than bonded atoms in the crystal, because the model has no repulsion between unbonded atoms. Its bonds cannot be recognised from distances, and 9.298 eV should not be read as the energy of a realistic structure. The rest of this section concerns the trans move. Larger cells gave 3.321 eV (512 atoms) and 3.309 eV (1000 atoms). The last shift is $-0.012$ eV, so 3.3 eV is a fair statement of the model's result.

In the 1000-atom cell both wrong bonds have length 0.2496 nm, 2% above $d$. Because the springs ignore species, this equality says nothing about real Ga-Ga and As-As lengths. The cut pairs have moved apart to 0.3658 nm. The longest bond is 0.2507 nm and the closest unbonded pair is at 0.3398 nm, so a clear gap separates bonds from non-bonds. When the bonds were identified afresh as the four nearest neighbours of each atom, the count was one Ga-Ga, one As-As and 1998 Ga-As, as equation (3) requires. The bond angles, 109.5° in the crystal, now range from 88.7° to 144.3°.

## What the strain energy leaves out

The lattice constant and bulk modulus are close to those of real GaAs, but 3.3 eV is a strain energy, not a defect formation energy. The list of bonds was also held fixed during relaxation, so the model cannot show whether this defect would survive in real GaAs or return to the perfect crystal. Even as a strain energy, the value depends on the form of the potential. About 90% of it is bending energy, at angles far from those of small strains. Two other potentials, one built on the cosine of the bond angle and one on the angle itself, have the same elastic constants if a linear coupling between stretching and bending is included, as the Keating form implies. They give 3.26 and 3.46 eV in the 216-atom cell, where the Keating form gives 3.36 eV.

Real GaAs also breaks the assumption that all bonds are alike.

The first consequence is elastic. If the rest lengths of both wrong bonds are raised by an assumed 3%, in the stretching and the angular terms alike, the relaxed energy changes by $-0.085$ eV; if they are lowered by 3%, it changes by $+0.105$ eV. Either shift is about 3% of the strain energy. Changing the stretching terms alone gives smaller shifts, about $-0.05$ and $+0.07$ eV in the 216-atom cell.

The second is electronic. Ga brings three valence electrons to four bonds and As brings five, so a Ga-As bond receives $\tfrac34+\tfrac54=2$. The Ga-Ga bond receives 1.5 and the As-As bond 2.5. Moving half an electron from the latter to the former would fill both to two. The midpoints of these bonds are 0.3658 nm apart, so the Coulomb scale of the resulting charges is

$$\frac{(0.5e)^2}{4\pi\epsilon_0\times0.3658\ {\rm nm}}=\frac{0.25\times1.44\ {\rm eV\,nm}}{0.3658\ {\rm nm}}=0.98\ {\rm eV}$$

without screening, and 0.076 eV with a rough dielectric constant of 13. A macroscopic constant is doubtful at this distance, so the two figures indicate a range of sizes, not a correction to be added. The chemical energy difference between wrong and Ga-As bonds is also missing and has not been estimated here.

At 300 K the thermal energy is 0.026 eV, so the strain energy alone is about $130\,k_BT$. An equilibrium defect concentration would require the full formation free energy. The bond count in equation (3) needs none of these energies: it follows from the alternation of species and the prescribed reconnection.

## Numbers as computed

```
Atoms in the test cell: 64
Bonds before (Ga-Ga, As-As, Ga-As): (0, 0, 128)
First moves tested: 1152
Bonds after every first move: (1, 1, 126)
Second moves ending with (Ga-Ga, As-As) = (0, 0) : 1
Second moves ending with (Ga-Ga, As-As) = (1, 1) : 52
Second moves ending with (Ga-Ga, As-As) = (2, 2) : 1099
Fewest wrong bonds after any one Ga/As exchange: 4
Perfect 216-atom cell, loops of 5 and 6: 0 432
After trans move, loops of 5 and 6: 4 420
After gauche move, loops of 5 and 6: 2 422
Lattice constant (rough input): 0.565 nm
Keating alpha, beta (rough input): 41, 9 N/m
Crystal bond length: 0.2447 nm
Second-neighbour distance: 0.3995 nm
Bulk modulus of the model: 77.9 GPa
trans, 216 atoms: strain energy before relaxation 42.56 eV, after 3.355 eV
gauche, 216 atoms: strain energy before relaxation 44.80 eV, after 9.298 eV
Move carried to larger cells: trans
Strain energy, 512 atoms: 3.321 eV
Strain energy, 1000 atoms: 3.309 eV
Shift 216 to 512 atoms: -0.0335 eV
Shift 512 to 1000 atoms: -0.0117 eV
Bonds from relaxed positions (Ga-Ga, As-As, Ga-As): (1, 1, 1998)
Relaxed Ga-Ga and As-As bonds: 0.2496, 0.2496 nm
Relaxed distances of the cut pairs A-B, C-D: 0.3658, 0.3658 nm
Bond lengths, shortest and longest: 0.2287, 0.2507 nm
Shortest distance between unbonded atoms: 0.3398 nm
Bond angles, smallest and largest: 88.7, 144.3 degrees
Wrong-bond rest lengths +3%: energy shift -0.085 eV
Wrong-bond rest lengths -3%: energy shift +0.105 eV
Electrons in Ga-Ga and As-As bonds: 1.50, 2.50
Distance between wrong-bond midpoints: 0.3658 nm
Coulomb scale of moving 0.50 electron, bare: 0.98 eV
Same, dielectric constant 13 (rough): 0.076 eV
Thermal energy at 300 K: 0.0259 eV
```
